\section*{Triangular and Parabolic Barriers for Interband Tunnelling in a Uniform Field}

\section{The problem}

In a reverse-biased photodiode at high field, part of the dark current can come from valence electrons that tunnel through the gap into the conduction band. The rate contains a factor $e^{-B}$, and $B$ depends on how the electron's wave is assumed to decay inside the gap. Two assumptions are compared here for the same direct gap $E_g$, the same band-edge mass $m$ and the same uniform field.

Atomic units are used in the algebra, so $\hbar=1$, the electron mass is 1 and the force $F>0$ on the electron equals the field strength. The force points along $+x$. The electron has no momentum transverse to the field. Its total energy is taken as zero, and the local band edges are
\begin{equation}
E_v(x)=-Fx,\qquad E_c(x)=E_g-Fx .
\end{equation}
The electron leaves the valence band where $E_v=0$, at $x=0$, and enters the conduction band where $E_c=0$, at $x=L=E_g/F$. In between, its wave number is imaginary, $k=i\kappa$. The WKB amplitude falls by $\exp(-\int\kappa\,dx)$, and the probability by the square of this:
\begin{equation}
e^{-B},\qquad B=2\int_0^L\kappa\,dx,\qquad \kappa=\sqrt{2mU(x)} .
\label{wkb}
\end{equation}
The last relation defines the effective barrier $U$.

(a) In the triangular model, the parabolic conduction band is continued through the whole gap. Find $U$ and $B_{\rm tri}$.

(b) In the parabolic model, the two bands are coupled and symmetric. With $\varepsilon$ the energy measured from midgap,
\begin{equation}
\varepsilon^2=\left(\frac{E_g}{2}\right)^2+v^2k^2 .
\label{twoband}
\end{equation}
Fix $v$ by the band-edge mass, and find $U$ and $B_{\rm par}$.

(c) Prove that $B_{\rm par}=(3\pi/16)\,B_{\rm tri}$, and say which conventions this relies on.

(d) Evaluate both exponents for a gap of 0.75 eV, a mass of 0.040 electron masses and a field of 0.20 MV/cm.

\section{Hints}

\begin{enumerate}
\item Measure position by the fraction $u=Fx/E_g$ of the path. Both exponents then share one dimensional factor, and only a pure number distinguishes them.
\item For the triangular model, ask how far the electron's energy lies below the local conduction edge.
\item For the two-band model, expand \eqref{twoband} near $\varepsilon=E_g/2$ to relate $v$ to $m$. Then solve for $k^2$ inside the gap, where it is negative.
\item The curve $y=\sqrt{u(1-u)}$ is half of a circle.
\end{enumerate}

\section{Solution}

\subsection{The two barriers}

In the triangular model the conduction band obeys $E=E_c(x)+k^2/(2m)$. Setting $E=0$ and $k=i\kappa$ gives $\kappa^2=2mE_c(x)$, so
\begin{equation}
U_{\rm tri}=E_g-Fx=E_g(1-u).
\end{equation}
The barrier starts at the full gap and falls linearly to zero.

In the two-band model, the upper branch near the conduction edge is
\begin{equation}
\varepsilon=\frac{E_g}{2}\sqrt{1+\frac{4v^2k^2}{E_g^2}}
\simeq\frac{E_g}{2}+\frac{v^2k^2}{E_g}.
\end{equation}
The last term must equal $k^2/(2m)$, hence
\begin{equation}
v^2=\frac{E_g}{2m}.
\label{speed}
\end{equation}
The lower branch is the mirror image, so the hole mass is also $m$. Putting $k^2=-\kappa^2$ in \eqref{twoband} and using \eqref{speed},
\begin{equation}
\kappa^2=\frac{(E_g/2)^2-\varepsilon^2}{v^2}
=2m\,\frac{(E_g/2)^2-\varepsilon^2}{E_g}.
\label{kappa}
\end{equation}
The local midgap lies at $E_g/2-Fx$. The electron's energy relative to it is therefore
\begin{equation}
\varepsilon=0-\left(\frac{E_g}{2}-Fx\right)=E_g\left(u-\tfrac12\right).
\end{equation}
Comparing \eqref{kappa} with $\kappa^2=2mU$ gives
\begin{equation}
U_{\rm par}=E_g\left[\tfrac14-\left(u-\tfrac12\right)^2\right]
=E_g\,u(1-u).
\end{equation}
This is a parabola with zeros at both band edges and a peak of $E_g/4$ at midgap.

The two barriers obey $U_{\rm par}=u\,U_{\rm tri}$. Near the conduction edge, put $w=1-u$. Then $U_{\rm tri}=E_gw$ and $U_{\rm par}=E_g(w-w^2)$, which agree to first order because both models have the same conduction mass. At the valence edge they disagree completely. There the triangular model has its largest decay constant, although a valence state at that energy propagates. The two-band model lets $\kappa$ vanish there, as it must where an allowed band begins.

The field and the real band edges are the same in both models. What differs is the relation between energy and imaginary wave number. The function $U$ is a way of writing that relation, and in the two-band case it is not a potential energy.

\subsection{The two exponents}

Since $dx=(E_g/F)\,du$, equation \eqref{wkb} becomes
\begin{equation}
B=2\,\Lambda\int_0^1\sqrt{\frac{U}{E_g}}\,du,
\qquad
\Lambda=\sqrt{2mE_g}\,\frac{E_g}{F}=\frac{\sqrt{2m}\,E_g^{3/2}}{F}.
\label{scaled}
\end{equation}
The number $\Lambda$ is the path length times the decay constant of a barrier of height $E_g$.

For the triangle,
\begin{equation}
\int_0^1\sqrt{1-u}\,du=\left[-\tfrac23(1-u)^{3/2}\right]_0^1=\frac23,
\end{equation}
and therefore
\begin{equation}
B_{\rm tri}=\frac43\Lambda=\frac{4\sqrt{2m}\,E_g^{3/2}}{3F}.
\label{btri}
\end{equation}

For the parabola, substitute $u=\frac12(1+\sin\theta)$. Then $u(1-u)=\frac14\cos^2\theta$ and $du=\frac12\cos\theta\,d\theta$, so
\begin{equation}
\int_0^1\sqrt{u(1-u)}\,du
=\frac14\int_{-\pi/2}^{\pi/2}\cos^2\theta\,d\theta
=\frac14\cdot\frac{\pi}{2}=\frac{\pi}{8}.
\end{equation}
This is the area of a half disc of radius $\frac12$. Hence
\begin{equation}
B_{\rm par}=\frac{\pi}{4}\Lambda=\frac{\pi\sqrt{2m}\,E_g^{3/2}}{4F}.
\label{bpar}
\end{equation}

\subsection{The ratio and its conventions}

Dividing \eqref{bpar} by \eqref{btri} removes $\Lambda$:
\begin{equation}
\frac{B_{\rm par}}{B_{\rm tri}}=\frac{\pi/4}{4/3}=\frac{3\pi}{16}\simeq0.589 .
\end{equation}
Mass, gap and field have dropped out, which proves the statement. Two conventions enter.

First, the parabola has height $E_g/4$. If a parabola of peak $E_g$ were drawn between the same end points, $U$ would be four times larger and its square root twice as large. The ratio would be $3\pi/8\simeq1.178$, and the parabolic exponent would be the larger one. The height $E_g/4$ is not adjustable: it follows from \eqref{twoband} once the edge mass is fixed.

Second, $m$ is the band-edge mass in both formulas. The reduced mass of the electron and hole is $m_r=m/2$, in terms of which \eqref{bpar} reads $B_{\rm par}=\pi\sqrt{m_r}\,E_g^{3/2}/(2F)$. If $m_r$ were put in place of $m$ in the triangular formula, $B_{\rm tri}$ would shrink by $\sqrt2$ and the ratio would become $3\sqrt2\,\pi/16$. That would compare two different masses.

The ratio of exponents is constant, but the ratio of probabilities is not:
\begin{equation}
\frac{e^{-B_{\rm par}}}{e^{-B_{\rm tri}}}
=\exp\left[\left(1-\frac{3\pi}{16}\right)B_{\rm tri}\right].
\end{equation}
Because $B_{\rm tri}\propto1/F$, halving the field squares this factor. The ratio is largest at weak field, where both probabilities are also smallest. As $F$ grows and $B$ approaches one, the two factors draw together. For the triangular barrier the omitted prefactor is then no longer negligible beside the exponent: with the matching used below it is about 2 at weak field and 1.5 at $B_{\rm tri}=1$. For the two-band model the Landau--Zener result below shows that $e^{-B_{\rm par}}$ holds at any field. With the parameters of part (d), $B_{\rm par}=1$ would need 5.2 MV/cm, about 26 times the field used there.

\subsection{Numbers}

A field of 0.20 MV/cm is 0.020 V/nm, so the tunnel path is
\begin{equation}
L=\frac{0.75\ \mathrm{eV}}{0.020\ \mathrm{eV/nm}}=37.5\ \mathrm{nm}=375\ \text{angstrom}.
\end{equation}
With the given mass, $\Lambda=33.276$, and
\begin{align}
B_{\rm tri}&=\tfrac43(33.276)=44.37, & e^{-B_{\rm tri}}&=5.4\times10^{-20},\\
B_{\rm par}&=\tfrac{\pi}{4}(33.276)=26.13, & e^{-B_{\rm par}}&=4.5\times10^{-12}.
\end{align}
The exponents differ by 18.23, so the probabilities differ by a factor $e^{18.23}=8.3\times10^7$. To bring the triangular exponent down to 26.13, the field would have to rise to $0.20/0.589=0.34$ MV/cm.

\subsection{Beyond WKB}

Each exponent can be compared with a solution of its own wave equation. For the triangular barrier that solution is an Airy function, matched at $x=0$ to a flat region where the electron has kinetic energy $E_g$. The matching adds a prefactor that is independent of field at leading order. Since $B_{\rm tri}(F/2)=2B_{\rm tri}(F)$, the difference $\ln T(F)-\ln T(F/2)$ of the transmissions should be close to $B_{\rm tri}(F)$. At 0.20 MV/cm it is 44.3686, against 44.3679 from \eqref{btri}.

For the two-band model, the force drives the momentum as $dk/dt=F$, and the two amplitudes $c$ obey
\begin{equation}
iF\frac{dc}{dk}=\begin{pmatrix}E_g/2&vk\\ vk&-E_g/2\end{pmatrix}c .
\end{equation}
In the basis that diagonalizes the $vk$ part, two levels $\pm vk$ cross. Their separation changes at the rate $2vF$ and their coupling is $E_g/2$. The Landau--Zener formula gives the probability of ending in the other band as
\begin{equation}
\exp\left[-\frac{2\pi(E_g/2)^2}{2vF}\right]
=\exp\left[-\frac{\pi E_g^2}{4vF}\right]=e^{-B_{\rm par}},
\label{lz}
\end{equation}
where the last step uses $E_g^2/v=\sqrt{2m}\,E_g^{3/2}$ from \eqref{speed}. In this model the prefactor is one. Numerical integration of the equation at stronger fields, chosen so that \eqref{bpar} gives 2.0000 and 5.0000, returned exponents of 2.0001 and 4.9996. These comparisons confirm each exponent within its model. They do not decide which model suits a given crystal.

\section{Variation 1: unequal masses}

\emph{The conduction mass is $m_c$ and the valence mass $m_v$. How does $B_{\rm par}$ change?}

Add a common term $ak^2$ to both bands:
\begin{equation}
\varepsilon_\pm=ak^2\pm\sqrt{(E_g/2)^2+v^2k^2}.
\end{equation}
Expansion at the two edges gives
\begin{equation}
\frac1{2m_c}=\frac{v^2}{E_g}+a,\qquad \frac1{2m_v}=\frac{v^2}{E_g}-a .
\end{equation}
Adding these removes $a$. With $1/m_r=1/m_c+1/m_v$, the sum gives $v^2=E_g/(4m_r)$.

Since $d\varepsilon=F\,dx$, the exponent is $B=(2/F)\int\kappa\,d\varepsilon$, which is $2/F$ times the area under the curve $\kappa(\varepsilon)$ in the gap. Slice this area at fixed $\kappa$ instead. With $k^2=-\kappa^2$, the width of a slice is
\begin{equation}
\varepsilon_+-\varepsilon_-=2\sqrt{(E_g/2)^2-v^2\kappa^2},
\end{equation}
from which $a$ has cancelled. For positive $m_c$ and $m_v$ the upper branch falls and the lower one rises as $\kappa$ grows, so the slices cover the area once. Integrating from $\kappa=0$ to $E_g/(2v)$, a quarter ellipse counted twice,
\begin{equation}
B=\frac2F\cdot\frac{\pi E_g^2}{8v}=\frac{\pi E_g^2}{4vF}
=\frac{\pi\sqrt{2(2m_r)}\,E_g^{3/2}}{4F}.
\end{equation}
The mass $m$ in \eqref{bpar} is replaced by $2m_r$. If the triangular barrier keeps the conduction mass, then
\begin{equation}
\frac{B_{\rm par}}{B_{\rm tri}}=\frac{3\pi}{16}\sqrt{\frac{2m_v}{m_c+m_v}} .
\end{equation}
For $m_v=m_c$ the earlier ratio returns. For $m_v\to\infty$ it tends to $3\sqrt2\,\pi/16$, still below one.

With $m_c=0.04$ and $m_v=0.05$, the square root is $\sqrt{0.10/0.09}=1.054$, and $B_{\rm par}$ rises from 26.13 to 27.55. This small change multiplies the probability by 0.24.

The term $ak^2$ is an interpolation valid near $k=0$. At fixed $\varepsilon$ in the gap, $(\varepsilon-ak^2)^2=(E_g/2)^2+v^2k^2$ is a quadratic in $k^2$ whose roots have the negative product $[\varepsilon^2-(E_g/2)^2]/a^2$. One root is $-\kappa^2$ and the other is a spurious propagating state. For $m_v=0.05$ that state lies near 0.8 per angstrom, far beyond the largest $\kappa$ of 0.047 per angstrom, and can be ignored. For $m_v=0.45$ the lower branch is back in the gap at 0.058 per angstrom, comparable with the largest $\kappa$, and the model no longer describes a gap. The rule is therefore meant for masses of similar size, and the limit $m_v\to\infty$ is only formal.

\section{Variation 2: from exponent to dark current}

\emph{The field fills a layer of width $W$. Find the tunnelling current density in the two-band model.}

A transverse momentum $k_t$ is conserved. In an isotropic two-band model it replaces $(E_g/2)^2$ by $(E_g/2)^2+v^2k_t^2$. Making this replacement in \eqref{lz} gives
\begin{equation}
B(k_t)=\frac{\pi}{vF}\left[\frac{E_g^2}{4}+v^2k_t^2\right]=B_{\rm par}+\frac{\pi v}{F}k_t^2 .
\end{equation}
Assume full valence states and empty conduction states. Each spin and each $k_t$ then carries a particle current $dE/(2\pi)$ times the transmission. The whole tunnel path fits inside the layer for energies in a window $FW-E_g$, where the slight lengthening of the path by $k_t$ is neglected. With a factor 2 for spin,
\begin{equation}
J=2\,\frac{FW-E_g}{2\pi}\,e^{-B_{\rm par}}\int\frac{d^2k_t}{(2\pi)^2}\,e^{-\pi vk_t^2/F}.
\end{equation}
The Gaussian integral $\int d^2k_t\,e^{-\pi vk_t^2/F}$ equals $F/v$, so
\begin{equation}
J=\frac{F\,(FW-E_g)}{4\pi^3v}\,e^{-B_{\rm par}} .
\end{equation}

For $W=500$ nm the layer holds 10 V and the window is $10-0.75=9.25$ eV. The prefactor is $4.30\times10^7$ A/cm$^2$, and
\begin{equation}
J=(4.30\times10^7)(4.46\times10^{-12})=1.9\times10^{-4}\ \mathrm{A/cm^2}.
\end{equation}
Putting the triangular exponent into the same prefactor gives $2.3\times10^{-12}$ A/cm$^2$. The prefactor is held fixed here to isolate the effect of the exponent.

For comparison, midgap traps with equal electron and hole lifetimes $\tau$ generate pairs thermally at a rate $n_i/(2\tau)$ per volume. Rough values at 300 K, $n_i=7\times10^{11}$ cm$^{-3}$ and $\tau=10^{-6}$ s, give $2.8\times10^{-6}$ A/cm$^2$ over the same width. With the parabolic exponent, tunnelling exceeds this by a factor of about 70. With the triangular one it would be negligible.

\subsection{Beside a real photodiode}

The parameters are rough values for an InGaAs absorber. The layer holds 10 V across 500 nm; at a lower bias the field is lower and the tunnelling current falls steeply. The equal-mass assumption is broken by the light hole, whose rough mass of 0.05 gives the factor 0.24 found above. That factor depends on the assumed dispersion and not on the edge masses alone. A Kane model with conduction, light-hole and split-off bands, a conduction mass of 0.04 and a split-off energy of 0.33 eV has, with the free-electron term omitted, a light-hole mass of 0.054 and gives $B=27.2$, a factor of 0.34. Keeping that term gives a light-hole mass of 0.060, $B=27.8$ and a factor of about 0.2. The heavy hole is outside the two-band model, and the $2m_r$ rule does not apply to it. It decouples from the conduction band at $k_t=0$, but at $k_t\neq0$ it mixes with the light hole near the zone centre. In a spinless $s$--$p$ model, with the same $v$ and a heavy mass of 0.45 given to the $p$ state transverse to $\mathbf k$, this adds roughly 30 percent to the light-hole current at this field. The contribution is left out of the currents quoted here.

The thermal estimate above also omits the effect of the field on the traps, which is large. A trapped carrier can be raised thermally to a depth $E$ below the band edge and tunnel the rest of the way. This multiplies its emission rate by
\begin{equation}
1+\frac1{k_BT}\int_0^{E_g/2}e^{E/k_BT-S(E)}\,dE ,
\end{equation}
where $S(E)$ is the two-band exponent for that last part. From midgap itself, $S=B_{\rm par}/2=13.07$ by symmetry. The factor comes out at about 89, if it is the same for electrons and holes. The trap current then becomes $2.5\times10^{-4}$ A/cm$^2$, about as large as direct tunnelling. This balance holds for the assumed lifetime and field only. The trap current scales as $1/\tau$, so for $\tau=10^{-5}$ s direct tunnelling is about 8 times larger. At $\tau=10^{-6}$ s the ratio of tunnelling to trap current runs from 0.06 at 0.18 MV/cm to about 6 at 0.22 MV/cm. Which mechanism dominates cannot be decided without knowing $\tau$ and the field closely.

Three other corrections, again for rough inputs, are smaller than this enhancement:
\begin{itemize}
\item Ionization coefficients of 8000 and 3000 per cm for electrons and holes multiply uniformly generated current by 1.4. These are illustrative inputs and not values established for 0.20 MV/cm; smaller coefficients bring the gain closer to one.
\item Residual doping of $10^{15}$ cm$^{-3}$ raises the field at one edge of the layer by 0.003 MV/cm, which multiplies the tunnelling factor there by 1.5.
\item At 358 K the gap narrows to about 0.73 eV. With $v$ held fixed, $B_{\rm par}\propto E_g^2$ falls to 24.7 and the tunnelling factor is multiplied by 4.0. The intrinsic density is multiplied by 19, and so is the trap current before field enhancement, if $\tau$ is unchanged. The enhancement itself falls from 89 to about 27, so the enhanced trap current is multiplied by only about 5.7.
\end{itemize}
Phonon coupling, the Coulomb fields of charged traps and remote bands are left out, so the currents are order-of-magnitude estimates. None of the corrections evaluated above approaches the factor $8.3\times10^7$ between the two barrier shapes.

\section*{Table of computed values}
\begin{verbatim}
Input gap (rough): 0.75 eV
Input edge mass (rough): 0.040 electron masses
Input field: 0.20 MV/cm; width: 500 nm
Temperature: 300 K; kT: 0.02585 eV
Voltage across layer: 10.00 V
Tunnel path: 37.50 nm = 375.0 angstrom
Peak of parabolic barrier: 0.1875 eV
Mass from band curvature: 0.040000 electron masses
B triangular, formula: 44.3679; quadrature: 44.3679
B parabolic, formula: 26.1349; quadrature: 26.1349
Ratio by quadrature: 0.589049
3*pi/16: 0.589049
Ratio if parabola had peak Eg: 1.178097
B triangular from exact Airy field dependence: 44.3686
Strong field: B formula 2.0000, evolution 2.0001
Strong field: B formula 5.0000, evolution 4.9996
exp(-B) triangular: 5.386e-20
exp(-B) parabolic: 4.464e-12
Parabolic/triangular transmission: 8.289e+07
Field for triangular B to equal parabolic B: 0.3395 MV/cm
Energy window for tunnelling: 9.250 eV
Current prefactor: 4.296e+07 A/cm2
Tunnel current, parabolic B: 1.918e-04 A/cm2
Same by transverse sum: 1.918e-04 A/cm2
Same prefactor, triangular B: 2.314e-12 A/cm2
Mean transverse energy k^2/(2m): 7.17 meV
Rough intrinsic density: 7.0e+11 cm^-3; lifetime: 1.0e-06 s
Thermal trap current, no field effect: 2.804e-06 A/cm2
Exponent from midgap trap to band: 13.0674
Field enhancement of trap emission: 88.6
Trap current with enhancement: 2.485e-04 A/cm2
Light-hole mass (rough): 0.05; B: 27.549
Current factor exp(-change of B), light hole: 0.243
Heavy-hole mass (rough): 0.45; B: 35.420
Rough ionization, electron: 8000 /cm; hole: 3000 /cm
Mean avalanche multiplication: 1.369
Rough doping: 1.0e+15 cm^-3; permittivity: 13.9
Field excess at layer edge: 0.00325 MV/cm
B at peak field: 25.716; factor: 1.520
Rough gap slope: -0.35 meV/K
Gap at 358 K: 0.7297 eV; mass: 0.03892
B at 358 K: 24.739; factor: 4.037
Intrinsic density ratio, 358 K to 300 K: 19.00
\end{verbatim}
